\section*{Which compositions coexist in a coherent two-phase multilayer?}

\textbf{Question.} I am working through a model of a coherent semiconductor multilayer: parallel (001) plates of two cubic phases, $\alpha$ and $\beta$, in an alloy with atomic fraction $c$ of component B. The data are:

\begin{itemize}
\item Without elastic energy, the coexisting compositions are $c_\alpha=0.3$ and $c_\beta=0.7$ (assumed).
\item Both free-energy curves are parabolas in $c$ with the same curvature $k=1000\ \mathrm{J/cm^3}$ (assumed), per unit reference volume.
\item The stress-free lattice parameters differ by the misfit $\varepsilon=(a_\beta-a_\alpha)/a_\alpha=0.012$ (assumed). Within each phase the lattice parameter does not depend on $c$.
\item Both phases are assigned the stiffness of Si, $C_{11}=165.64\ \mathrm{GPa}$ and $C_{12}=63.94\ \mathrm{GPa}$ (compiled values, Oses 2018).
\end{itemize}

The stack is free-standing and stays flat, and interface energy is left out. For overall compositions $c_0=0.34$, $0.45$ and $0.58$, which phases are present at equilibrium, in what amounts and with what compositions? Where does the two-phase field end, and what misfit would close it? I would have read the phase compositions off the ends of the field. Is that right?

\bigskip
\textbf{Answer.} No. The ends of the coherent field give you the phase \emph{fractions} by the lever rule, but not the phase \emph{compositions}. Those move as $c_0$ changes. To see why, find the elastic energy first and then minimise the total energy.

\subsection*{1. Elastic energy of the plates}

Let $z$ be the fraction of $\beta$, counted in reference volume, with the same number of lattice sites per reference volume in both phases. Strains are small, and each plate is uniform in strain and composition.

A plate with equal in-plane strains $e$ and normal strain $e_n$ has the energy density
\begin{equation}
w=\tfrac12 C_{11}\left(2e^2+e_n^2\right)+C_{12}\left(e^2+2e\,e_n\right).
\end{equation}
The normal stress $\partial w/\partial e_n$ vanishes in a free-standing stack, so $e_n=-2C_{12}e/C_{11}$. Substitution gives
\begin{equation}
w=Ye^2,\qquad Y=C_{11}+C_{12}-\frac{2C_{12}^2}{C_{11}}.
\end{equation}

Coherency gives all plates the same in-plane lattice parameter. If $\alpha$ is strained by $e$, then $\beta$ is strained by $e-\varepsilon$ to first order. The average energy density is
\begin{equation}
(1-z)Ye^2+zY(e-\varepsilon)^2 .
\end{equation}
It is smallest at $e=z\varepsilon$, where it equals
\begin{equation}
A\,z(1-z),\qquad A=Y\varepsilon^2 .
\end{equation}

With your data, $Y=180.2\ \mathrm{GPa}$. Since $1\ \mathrm{GPa}=1\ \mathrm{kJ/cm^3}$,
\begin{equation}
A=180.2\ \mathrm{kJ/cm^3}\times(0.012)^2=25.95\ \mathrm{J/cm^3}.
\end{equation}

\subsection*{2. Both compositions shift by the same amount}

Subtract the common tangent from the two free-energy curves. This removes a function linear in $c$, whose average is fixed by $c_0$, so the equilibrium state is unchanged. What remains is $\tfrac k2(c-c_\alpha)^2$ for $\alpha$ and $\tfrac k2(c-c_\beta)^2$ for $\beta$.

Write the actual compositions as $c_\alpha+u$ and $c_\beta+v$, and let $D=c_\beta-c_\alpha$. Conservation of B requires
\begin{equation}
(1-z)u+zv=s,\qquad s=c_0-c_\alpha-zD .
\end{equation}
The chemical energy is then
\begin{equation}
\tfrac k2\left[(1-z)u^2+zv^2\right]=\tfrac k2\left[s^2+z(1-z)(u-v)^2\right].
\end{equation}
At fixed $z$ between 0 and 1, this is smallest for $u=v=s$. Both phases shift by $s$, and their composition difference stays equal to $D$.

\subsection*{3. The phase fraction}

The total energy now depends on $z$ alone:
\begin{equation}
F(z)=\tfrac k2\left(c_0-c_\alpha-zD\right)^2+A\,z(1-z).
\end{equation}
Its derivatives are
\begin{equation}
F'(z)=-kDs+A(1-2z),\qquad F''(z)=kD^2-2A .
\end{equation}
For $A<kD^2/2$ the curve is convex, and a zero of $F'$ between $z=0$ and $z=1$ is the minimum. There
\begin{equation}
s=\frac{A(1-2z)}{kD}.
\end{equation}
Inserting $s=c_0-c_\alpha-zD$ and solving for $z$ gives
\begin{equation}
z=\frac{c_0-c_\alpha-A/(kD)}{D-2A/(kD)} .
\end{equation}

The field ends where $z=0$ and $z=1$:
\begin{equation}
c_-=c_\alpha+\frac{A}{kD},\qquad c_+=c_\beta-\frac{A}{kD},\qquad c_+-c_-=D-\frac{2A}{kD}.
\end{equation}
So $z=(c_0-c_-)/(c_+-c_-)$, which is the lever rule for the fraction. The coexisting compositions, however, are $c_\alpha+s$ and $c_\beta+s$, and $s$ depends on $c_0$ through $z$.

The common-tangent construction changes too. The two curves have the same slope $ks$ at the coexisting compositions, but their tangents are parallel lines a vertical distance $|ksD|=A|1-2z|$ apart. They coincide at $z=\tfrac12$.

\subsection*{4. Numbers for your three alloys}

Here $D=0.40$, so
\begin{equation}
\frac{A}{kD}=\frac{25.95\ \mathrm{J/cm^3}}{1000\ \mathrm{J/cm^3}\times 0.40}=0.0649.
\end{equation}
The coherent field runs from $c_-=0.365$ to $c_+=0.635$. Its width is $0.270$, compared with $0.40$ without elastic energy.

\textbf{Alloy $c_0=0.34$.} This composition lies inside the incoherent gap but below $c_-$. At $z=0$,
\begin{equation}
F'(0)=A-kD(c_0-c_\alpha)=9.95\ \mathrm{J/cm^3}>0 .
\end{equation}
Because $F$ is convex, it rises all the way from $z=0$ to $z=1$. The equilibrium state is $\alpha$ alone, with composition $0.34$.

\textbf{Alloys $c_0=0.45$ and $c_0=0.58$.} Both lie inside the coherent field. The formulas for $z$ and $s$ give:

\begin{center}
\begin{tabular}{lcc}
\hline
Overall composition $c_0$ & $0.45$ & $0.58$ \\
\hline
$\beta$ fraction without elastic energy & $0.375$ & $0.700$ \\
$\beta$ fraction $z$, coherent & $0.315$ & $0.796$ \\
Common shift $s$ & $0.024$ & $-0.038$ \\
Composition of $\alpha$ & $0.324$ & $0.262$ \\
Composition of $\beta$ & $0.724$ & $0.662$ \\
\hline
\end{tabular}
\end{center}

The shift changes sign at $z=\tfrac12$. In the first of these alloys $\alpha$ is the majority phase and both phases are richer in B than $c_\alpha$ and $c_\beta$; in the second, $\beta$ is the majority and both are poorer in B. In each case coherency increases the fraction of the majority phase.

\subsection*{5. The misfit that closes the field}

The width $D-2A/(kD)$ vanishes at the Williams point,
\begin{equation}
A_W=\frac{kD^2}{2}=80.0\ \mathrm{J/cm^3}.
\end{equation}
With $A=Y\varepsilon^2$, the corresponding misfit is
\begin{equation}
\varepsilon_W=D\sqrt{\frac{k}{2Y}}=0.0211.
\end{equation}
Your misfit of $0.012$ is smaller, so the field is still open.

At the Williams point, $c_-$ and $c_+$ meet at the midpoint $c_m=(c_\alpha+c_\beta)/2$. For $c_0=c_m$ the energy is then $F=kD^2/8$ for every $z$, so no phase fraction is preferred.

For $A>A_W$, $F$ is concave and its minimum lies at $z=0$ or $z=1$. Comparing the two ends,
\begin{equation}
F(1)-F(0)=kD\,(c_m-c_0).
\end{equation}
The model then gives single-phase $\alpha$ for $c_0<c_m$ and single-phase $\beta$ for $c_0>c_m$, with no two-phase field between them.